# Electron density limited by neutral donor clusters: two derivations: a program that tests the result

```python
"""
Result under test: m donors of charge +z and k electrons form one cluster.
Only k = z*m gives a neutral cluster. Then, for ideal classical activities
and dominant clustering, electron density n ~ C**(1/(m+k)).
C: total donors; N: unclustered donors; X: clusters; K: X/(N**m n**k).
f = N/C; s = d ln(n)/d ln(C); q = z*m-k is the cluster charge.
Densities in the silicon example are in 1e20 cm^-3 unless labelled.
The tests include explicit statistical sums over cluster numbers,
free-energy minimization, and finite differences of numerical solutions.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, expit


def equilibrium(C, K, m, k, z=1):
    """Solve mass action, donor conservation and charge neutrality."""
    q = z * m - k

    def densities(u):
        if q >= 0:
            N = np.exp(u)
            n = (q * C + k * N) / m
        else:
            n = np.exp(u)
            N = (m * n - q * C) / k
        return N, n, (C - N) / m

    def residual(u):
        N, n, X = densities(u)
        return np.log(X) - np.log(K) - m * np.log(N) - k * np.log(n)

    top = C if q >= 0 else z * C
    u = brentq(residual, np.log(top) - 100,
               np.log(top * (1 - 1e-12)), xtol=1e-13, rtol=1e-13)
    return densities(u)


def log_slope(function, C, h=1e-4):
    return (np.log(function(C * np.exp(h)))
            - np.log(function(C * np.exp(-h)))) / (2 * h)


def counted_electrons(M, K, m, k, z):
    """Mean electron number from the canonical sum over cluster number."""
    j = np.arange(min(M // m, z * M // k) + 1)
    donors = M - m * j
    electrons = z * M - k * j
    logw = (j * np.log(K) - gammaln(donors + 1)
            - gammaln(electrons + 1) - gammaln(j + 1))
    weight = np.exp(logw - logw.max())
    return np.sum(weight * electrons) / weight.sum()


# Mass action against explicit counting, neutral and charged clusters.
for m, k, z in [(2, 2, 1), (1, 2, 2), (2, 1, 1)]:
    N_ref, X_ref = 2000.0, 2000.0 / m
    n_ref = z * N_ref + (z * m - k) * X_ref
    K_count = X_ref / (N_ref**m * n_ref**k)
    for M in [4000, 400000]:
        counted = counted_electrons(M, K_count, m, k, z)
        solved = equilibrium(M, K_count, m, k, z)[1]
        assert abs(counted / solved - 1) < 2e-3

K_count = 1000 / 2000.0**4
count_low = counted_electrons(400000, K_count, 2, 2, 1)
count_high = counted_electrons(4000000, K_count, 2, 2, 1)
count_slope = np.log10(count_high / count_low)
assert abs(count_slope - 0.25) < 0.005

# Neutral clusters: asymptote, amplitude and full local exponent.
for m, k, z in [(2, 2, 1), (3, 3, 1), (1, 2, 2), (2, 4, 2)]:
    p = m + k
    K_test = 0.7
    electron = lambda C: equilibrium(C, K_test, m, k, z)[1]
    assert abs(log_slope(electron, 1e9) - 1 / p) < 1e-4
    limit = z * (1e9 / (m * K_test * z**k))**(1 / p)
    assert abs(electron(1e9) / limit - 1) < 1e-4
    for C in [0.5, 5.0, 100.0]:
        N, n, X = equilibrium(C, K_test, m, k, z)
        f = N / C
        assert abs(log_slope(electron, C) - 1 / (p - (p - 1) * f)) < 1e-6

# Charged clusters do not follow 1/(m+k).
charged_slopes = {}
for m, k in [(2, 1), (3, 1), (3, 2), (1, 2), (2, 3)]:
    electron = lambda C: equilibrium(C, 1.0, m, k)[1]
    charged_slopes[m, k] = log_slope(electron, 1e9)
    expected = 1.0 if k < m else (1 - m) / k
    assert abs(charged_slopes[m, k] - expected) < 1e-4
    if k < m:
        assert abs(electron(1e9) / 1e9 - (m - k) / m) < 1e-4
frozen_N = equilibrium(1e9, 0.7, 3, 1)[0]
assert abs(frozen_N / (2 * 0.7)**(-1 / 3) - 1) < 1e-5

# Fermi integrals, with energy/kT = t**2.
dt = 0.005
t = np.arange(0, 11 + dt / 2, dt)
quad_weight = np.full(t.size, dt)
quad_weight[0] = dt / 2


def fermi(order, eta):
    power, factor = {"-1/2": (0, 2), "1/2": (2, 4),
                     "3/2": (4, 8 / 3)}[order]
    return factor / np.sqrt(np.pi) * np.sum(
        quad_weight * t**power * expit(eta - t**2))


g_strong = fermi("1/2", 60) / fermi("-1/2", 60)
assert abs(g_strong / (2 * 60 / 3) - 1) < 2e-3

# Silicon example: rough process regime and round model parameters.
m, k, p = 2, 2, 4
T, T_cool = 1273.0, 1173.0
n_half = 2.0
K = 1 / (m * n_half**(p - 1))
C_top = 20.0
thickness_nm, mobility = 50.0, 60.0
m_long, m_trans, permittivity = 0.92, 0.19, 11.7
mass_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
Nc = 2 * (2 * np.pi * mass_dos * const.m_e * const.k * T
          / const.h**2)**1.5 / 1e26


def degenerate(C, dos):
    """Return n, eta and K_deg, calibrated at the same half-clustered density."""
    eta_h = brentq(lambda e: dos * fermi("1/2", e) - n_half, -40, 55)
    K_deg = n_half / (m * n_half**m * (dos * np.exp(eta_h))**k)

    def balance(e):
        n = dos * fermi("1/2", e)
        return np.log((n + m * K_deg * n**m
                       * (dos * np.exp(e))**k) / C)

    eta = brentq(balance, -40, 55, xtol=1e-13)
    return dos * fermi("1/2", eta), eta, K_deg


n_deg, eta_deg, K_deg = degenerate(C_top, Nc)
g_deg = fermi("1/2", eta_deg) / fermi("-1/2", eta_deg)
f_deg = n_deg / C_top
slope_deg = log_slope(lambda C: degenerate(C, Nc)[0], C_top)
formula_deg = 1 / (f_deg + (1 - f_deg) * (m + k * g_deg))
assert abs(slope_deg - formula_deg) < 1e-6


def free_energy(eta):
    """Free energy/kT of ideal donors, Fermi electrons and clusters."""
    n = Nc * fermi("1/2", eta)
    X = (C_top - n) / m
    return (n * (np.log(n) - 1) + n * (eta + np.log(Nc))
            - Nc * fermi("3/2", eta)
            + X * (np.log(X) - 1 - np.log(K_deg)))


minimum = minimize_scalar(free_energy, bounds=(-3, 3), method="bounded",
                          options={"xatol": 1e-9})
assert abs(minimum.x - eta_deg) < 1e-5
wide_slope = log_slope(lambda C: degenerate(C, 1e5)[0], 1e6)
assert abs(wide_slope - 1 / p) < 1e-3
slope_far = log_slope(lambda C: degenerate(C, Nc)[0], 1e5)
assert slope_far < slope_deg and slope_far < 1 / p

# Ideal example and its first correction.
electron = lambda C: equilibrium(C, K, m, k)[1]
n_top = electron(C_top)
n_limit = (C_top / (m * K))**(1 / p)
n_first = n_limit * (1 - n_limit / (p * C_top))
assert n_top < n_limit
assert abs(n_first / n_top - 1) < 0.005
s_top = log_slope(electron, C_top)
f_top = n_top / C_top
p_recovered = (1 / s_top - f_top) / (1 - f_top)
assert abs(p_recovered - p) < 1e-5


def sheet_resistance(n):
    return 1 / (const.e * n * 1e20 * mobility * thickness_nm * 1e-7)


# Holes: rough intrinsic density at the anneal temperature.
ni = 0.1


def hole_balance(n):
    N = n - ni**2 / n
    return N + m * K * N**m * n**k - C_top


n_hole = brentq(hole_balance, ni * 1.01, C_top)
N_hole = n_hole - ni**2 / n_hole

# Coulomb correlation: screened estimate and bare limiting law.
epsilon = permittivity * const.epsilon_0
bjerrum = const.e**2 / (4 * np.pi * epsilon * const.k * T)
contact = 0.384e-9


def debye(n):
    return np.sqrt(epsilon * const.k * T / (2 * const.e**2 * n * 1e26))


def log_gamma(n):
    return -0.5 * bjerrum / (debye(n) + contact)


def coulomb_balance(n):
    shift = p * (log_gamma(n) - log_gamma(n_half))
    return n + m * K * n**p * np.exp(shift) - C_top


n_coul = brentq(coulomb_balance, 0.1, C_top)
bare_log_gamma = -0.5 * bjerrum / debye(n_top)

# Site blocking for clusters only: blocking of single donors, left out here,
# offsets it slightly more than fully. Then further clustering on cooling, and
# Mott ratio.
site_density = 8 / (0.543e-7)**3 / 1e20
site_fraction = C_top / site_density
n_site = equilibrium(C_top, K * (1 - site_fraction)**m, m, k)[1]
enthalpy = 2.0
K_factor = np.exp(enthalpy * const.e / const.k * (1 / T_cool - 1 / T))
n_cool = equilibrium(C_top, K * K_factor, m, k)[1]
mass_cond = 3 / (1 / m_long + 2 / m_trans)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
donor_radius = bohr_nm * permittivity / mass_cond
mott_ratio = (n_top * 0.1)**(1 / 3) * donor_radius
n_dos = degenerate(C_top, 1.3 * Nc)[0]
assert n_deg < n_top < n_coul
assert n_cool < n_top
assert mott_ratio > 0.25


def change(value):
    return 100 * (value / n_top - 1)


print(f"Exponent from explicit cluster counting, m=k=2: {count_slope:.4f}")
for (mm, kk), value in charged_slopes.items():
    print(f"Charged cluster m={mm}, k={kk}: large-C exponent {value:.4f}")
print(f"Example: m={m}, k={k}, anneal temperature {T:.0f} K")
print(f"Half-clustered electron density: {n_half:.2f} e20 cm^-3")
print(f"Equilibrium constant K: {K * 1e-60:.3e} cm^9")
print(f"Layer thickness: {thickness_nm:.0f} nm")
print(f"Rough constant mobility: {mobility:.0f} cm2/Vs")
print("C, n in e20 cm^-3; f and s dimensionless; Rs in ohm/square")
for C in [1.0, 2.0, 4.0, 10.0, 20.0]:
    n = electron(C)
    print(f"C={C:.1f} n={n:.3f} f={n/C:.3f} "
          f"s={log_slope(electron, C):.3f} Rs={sheet_resistance(n):.1f}")
print(f"Total donor dose at C=20: {C_top*thickness_nm*1e13:.2e} cm^-2")
print(f"Active dose at C=20: {n_top*thickness_nm*1e13:.3e} cm^-2")
print(f"Electron gain from C=4 to C=20: {n_top/electron(4):.3f} times")
print(f"Limiting-law n at C=20: {n_limit:.3f} e20 cm^-3")
print(f"First-corrected n at C=20: {n_first:.3f} e20 cm^-3")
print(f"Apparent order 1/s at C=20: {1/s_top:.3f}")
print(f"Corrected order p at C=20: {p_recovered:.3f}")
print("Neglected effects below are evaluated at C=20 e20 cm^-3")
print(f"Valley masses: {m_long:.2f}, {m_trans:.2f} electron masses")
print(f"Density-of-states mass: {mass_dos:.3f} electron masses")
print(f"Nc at anneal: {Nc:.3f} e20 cm^-3")
print(f"Degenerate n: {n_deg:.3f} e20 cm^-3; change {change(n_deg):.1f} %")
print(f"Degenerate eta={eta_deg:.3f}, g={g_deg:.3f}, s={slope_deg:.3f}")
print(f"Degenerate n with Nc raised 30%: {n_dos:.3f} e20 cm^-3")
print(f"Rough intrinsic density at anneal: {ni:.2f} e20 cm^-3")
print(f"Hole effect on frozen active donors: {change(N_hole):.3f} %")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Debye length: {debye(n_top)*1e9:.3f} nm")
print(f"Coulomb contact distance: {contact*1e9:.3f} nm")
print(f"Bare limiting-law ln(activity coefficient): {bare_log_gamma:.2f}")
print(f"Coulomb-estimate n: {n_coul:.3f} e20 cm^-3")
print(f"Coulomb-estimate change: {change(n_coul):.1f} %")
print(f"Donors per lattice site: {100*site_fraction:.2f} %")
print(f"Site blocking for clusters only (single donors offset it), change in n: {change(n_site):.1f} %")
print(f"Reaction enthalpy released: {enthalpy:.1f} eV per cluster")
print(f"K increase on cooling to {T_cool:.0f} K: {K_factor:.3f} times")
print(f"n after re-equilibration there: {n_cool:.3f} e20 cm^-3")
print(f"Change after re-equilibration: {change(n_cool):.1f} %")
print(f"Mott ratio n^(1/3)*radius: {mott_ratio:.2f} (rough limit 0.25)")
print("finished without a failed check")
```

Output:

```
Exponent from explicit cluster counting, m=k=2: 0.2517
Charged cluster m=2, k=1: large-C exponent 1.0000
Charged cluster m=3, k=1: large-C exponent 1.0000
Charged cluster m=3, k=2: large-C exponent 1.0000
Charged cluster m=1, k=2: large-C exponent 0.0000
Charged cluster m=2, k=3: large-C exponent -0.3333
Example: m=2, k=2, anneal temperature 1273 K
Half-clustered electron density: 2.00 e20 cm^-3
Equilibrium constant K: 6.250e-62 cm^9
Layer thickness: 50 nm
Rough constant mobility: 60 cm2/Vs
C, n in e20 cm^-3; f and s dimensionless; Rs in ohm/square
C=1.0 n=0.913 f=0.913 s=0.793 Rs=227.8
C=2.0 n=1.449 f=0.724 s=0.547 Rs=143.6
C=4.0 n=2.000 f=0.500 s=0.400 Rs=104.0
C=10.0 n=2.759 f=0.276 s=0.315 Rs=75.4
C=20.0 n=3.395 f=0.170 s=0.286 Rs=61.3
Total donor dose at C=20: 1.00e+16 cm^-2
Active dose at C=20: 1.697e+15 cm^-2
Electron gain from C=4 to C=20: 1.697 times
Limiting-law n at C=20: 3.557 e20 cm^-3
First-corrected n at C=20: 3.398 e20 cm^-3
Apparent order 1/s at C=20: 3.491
Corrected order p at C=20: 4.000
Neglected effects below are evaluated at C=20 e20 cm^-3
Valley masses: 0.92, 0.19 electron masses
Density-of-states mass: 1.061 electron masses
Nc at anneal: 2.398 e20 cm^-3
Degenerate n: 3.141 e20 cm^-3; change -7.5 %
Degenerate eta=0.724, g=1.447, s=0.234
Degenerate n with Nc raised 30%: 3.188 e20 cm^-3
Rough intrinsic density at anneal: 0.10 e20 cm^-3
Hole effect on frozen active donors: -0.041 %
Relative permittivity: 11.7
Debye length: 0.323 nm
Coulomb contact distance: 0.384 nm
Bare limiting-law ln(activity coefficient): -1.74
Coulomb-estimate n: 3.791 e20 cm^-3
Coulomb-estimate change: 11.7 %
Donors per lattice site: 4.00 %
Site blocking for clusters only (single donors offset it), change in n: 2.0 %
Reaction enthalpy released: 2.0 eV per cluster
K increase on cooling to 1173 K: 4.732 times
n after re-equilibration there: 2.338 e20 cm^-3
Change after re-equilibration: -31.1 %
Mott ratio n^(1/3)*radius: 1.67 (rough limit 0.25)
finished without a failed check
```
